\section*{One silicon sublattice, two site classes: dopant levels in 4H-SiC}

\section{The argument under review}

The manuscript considers a dopant that replaces silicon in 4H-SiC and finds two levels in the gap. Its argument runs as follows: ``All silicon atoms belong to one sublattice. Each has four carbon neighbours at the same distance. A single dopant species on this sublattice must therefore have a single level, and the second level proves the presence of another species or of another sublattice.''

The first sentence is correct, and the second holds for ideal tetrahedra, which I assume here. The question is whether the third follows from them. I examine first what symmetry requires, and then, in a model simple enough to solve, what an electron feels of the surroundings.

\section{Are all silicon sites equivalent?}

Take ideal tetrahedra with bond length $d$. The crystal is a stack of layers with lateral positions $A,B,C$ in the order $ABCB$. Layer $i$ has its silicon atoms $S_i$ at height $4id/3$ and its carbon atoms $C_i$ directly above them, higher by $d$. A layer is called hexagonal (h) if its two adjacent layers have the same letter, and quasicubic (k) if they have different letters. In $ABCB$ the two kinds alternate.

An atom $S_i$ has one bond to $C_i$ and three to $C_{i-1}$. The latter lie lower by $d/3$ and are displaced sideways by $\sqrt{8/9}\,d$, so that their distance is $\sqrt{1/9+8/9}\,d=d$. The first shell is the same at every site, as the manuscript says.

The second shell has twelve silicon atoms at $\sqrt{8/3}\,d$: six in the layer, three above and three below. At a k site the lateral displacements of the upper three are opposite to those of the lower three, so all twelve atoms have a partner on the opposite side. At an h site the two triples lie at the same lateral positions, and only the six atoms in the layer have such a partner. The distances agree, but the arrangement does not.

The first difference in distance comes next. The atoms $C_{i-2}$ lie below $S_i$ by
\begin{equation}
\tfrac{8}{3}d-d=\tfrac{5}{3}d .
\end{equation}
One of them is straight below $S_i$ if layers $i-2$ and $i$ have the same letter, that is, if layer $i-1$ is hexagonal. Layer $i$ is then quasicubic. A k-site silicon thus has one carbon atom at $5d/3$, and an h-site silicon has none. A symmetry operation preserves distances and species, so no operation can carry an h site into a k site.

Within a class, symmetry does enforce equality. A half turn about a suitable vertical axis, followed by a shift of half the cell height, exchanges the $A$ and $C$ layers and exchanges the two $B$ layers. It joins the two h layers to each other and the two k layers to each other. There are therefore two classes, and symmetry allows up to two values for a given level of a given dopant that stays on its lattice site. A dopant that moves off the site, along the axial bond or along a basal bond, can have more than one configuration in each class. In 3C or 2H all silicon sites are equivalent, so a given level of a given dopant has the same value at each of them. Even there a second level would not prove a second species, since one dopant can have levels for more than one charge state. In 6H, neighbour lists within $2.9d$ already show three different surroundings.

\section{What decides the level}

That two values are allowed does not mean that they differ. To see what decides this, let $H_0$ describe one electron in the perfect crystal, and let the dopant at site $\sigma$ add the attraction $-V|\sigma\rangle\langle\sigma|$ with $V>0$. One charge state is considered, and the lattice does not relax. A bound state obeys
\begin{equation}
(E-H_0)|\psi\rangle=-V|\sigma\rangle\psi_\sigma ,\qquad \psi_\sigma=\langle\sigma|\psi\rangle .
\end{equation}
In the gap $E-H_0$ can be inverted. Applying the inverse and projecting on $\langle\sigma|$ gives
\begin{equation}
\psi_\sigma\left[1+V\,G_{\sigma\sigma}(E)\right]=0,\qquad
G_{\sigma\sigma}(E)=\langle\sigma|(E-H_0)^{-1}|\sigma\rangle .
\label{eq:level}
\end{equation}
Here $\psi_\sigma\neq0$, since otherwise $\psi$ would be a state of the perfect crystal inside its own gap. Moreover $dG_{\sigma\sigma}/dE=-\langle\sigma|(E-H_0)^{-2}|\sigma\rangle<0$, so there is at most one such level in the gap. The site enters through $G_{\sigma\sigma}$ alone.

For $H_0$ take one $s$ orbital per atom, with energy $+\Delta$ on Si and $-\Delta$ on C. The hopping elements are $-t_1$ between nearest neighbours, $-t_2$ between second neighbours and $-t_3$ across the Si--C contacts at $5d/3$. This is an illustrative model with round parameters; its energies do not describe any particular dopant.

\section{Different sites with equal levels}

Set $t_3=0$. For a fixed in-plane wavevector $\mathbf q$, form Bloch sums $|S_i\rangle$ and $|C_i\rangle$ in each layer, with phases $e^{i\mathbf q\cdot\mathbf R}$ taken at the lateral atomic positions $\mathbf R$. Then
\begin{equation}
\langle C_i|H_0|S_i\rangle=-t_1,\qquad
\langle C_i|H_0|S_{i+1}\rangle=-t_1\,b\,e^{i\eta_i},\qquad
b\,e^{i\varphi}=\sum_{j=1}^{3}e^{i\mathbf q\cdot\boldsymbol\delta_j},
\end{equation}
where $\boldsymbol\delta_j$ are the three lateral steps from $A$ to $B$. The phase is $\eta_i=+\varphi$ for the steps $A\to B\to C\to A$ and $-\varphi$ for the reverse steps, because the lateral displacements are then reversed. In this model the stacking enters through these signs alone.

Now multiply both orbitals of layer $i$ by $e^{-i\theta_i}$, with $\theta_{i+1}=\theta_i+\eta_i$. The interlayer element becomes
\begin{equation}
e^{i\theta_i}e^{-i\theta_{i+1}}\left(-t_1b\,e^{i\eta_i}\right)=-t_1b .
\end{equation}
All layers now look alike. A diagonal element of $G$ does not change when an orbital is multiplied by a phase, so it is the same for every layer at each $\mathbf q$, and hence also after averaging over $\mathbf q$.

Second-neighbour hopping does not alter this. Between adjacent layers it carries the factor $b\,e^{i\eta_i}$, which the same phases remove. Within a layer it gives $-t_2(b^2-3)$, which is the same for all layers. The h and k levels therefore coincide, and they also coincide with the level in 3C, although the second shells differ in shape.

The bands follow from the uniform chain. With a phase $\theta$ per layer and $x=|1+b\,e^{i\theta}|^2=1+b^2+2b\cos\theta$, the Si--C element has magnitude $t_1\sqrt x$. The second-neighbour terms add up to $-t_2(b^2-3+2b\cos\theta)=-t_2(x-4)$. Hence
\begin{equation}
E_\pm=-t_2(x-4)\pm\sqrt{\Delta^2+t_1^2x},\qquad 0\le x\le16 .
\end{equation}
For $\Delta=1.5$~eV, $t_1=1$~eV and $t_2=0$ the gap runs from $-1.5$ to $1.5$~eV. With $V=2$~eV the level is at $0.6338$~eV for h, k and 3C alike.

A repaired version of the manuscript might say: ``The sites differ, therefore the levels must differ.'' This case shows that the repaired version would also be wrong.

\section{The contact at $5d/3$}

Restore $t_3$, and write the added term as $-t_3P$, where $P$ joins the two atoms of each contact. The wavefunction can be chosen real, so to first order
\begin{equation}
\left.\frac{dE}{dt_3}\right|_{t_3=0}=-\langle\psi|P|\psi\rangle=-2\sum_{\text{contacts}}\psi_{\rm Si}\,\psi_{\rm C}.
\label{eq:slope}
\end{equation}
It is tempting to expect the larger shift at k, since there the dopant itself has a contact. Equation~(\ref{eq:slope}), however, sums over all contacts that the bound electron reaches. For $t_2=0$ the sum can be done.

Count layers $m$ from the dopant layer, $m=0$, and let $s_m,c_m$ be the amplitudes on the uniform chain at given $\mathbf q$. Away from the dopant,
\begin{align}
(E+\Delta)c_m&=-t_1(s_m+b\,s_{m+1}),\label{eq:c}\\
(E-\Delta)s_m&=-t_1(c_m+b\,c_{m-1})\qquad(m\neq0).
\end{align}
Multiply the second line by $E+\Delta$ and insert the first:
\begin{equation}
(E^2-\Delta^2)s_m=t_1^2\left[(1+b^2)s_m+b(s_{m+1}+s_{m-1})\right].
\end{equation}
The decaying solution is $s_m=s_0\lambda^{|m|}$ with
\begin{equation}
\lambda+\frac1\lambda=-\frac{1+b^2+\kappa}{b},\qquad
\kappa=\frac{\Delta^2-E^2}{t_1^2}>0,\qquad -1<\lambda<0 .
\end{equation}
Since $|\lambda|+1/|\lambda|>b+1/b$, $|\lambda|$ is smaller than both $b$ and $1/b$. Thus $\lambda+b>0$ and $1+b\lambda>0$. With $\alpha=t_1/(E+\Delta)>0$, equation~(\ref{eq:c}) gives
\begin{equation}
c_m=-\alpha s_0\lambda^m(1+b\lambda)\ \ (m\ge0),\qquad
c_m=-\alpha s_0\lambda^{-m-1}(\lambda+b)\ \ (m\le-1).
\end{equation}

Each contact spans a hexagonal layer $m$ and joins $C_{m-1}$ to $S_{m+1}$. These have the same lateral position, and the phases $\theta$ of the two layers are equal, because the two steps between them are opposite. The contribution of layer $m$ to the sum is $p_m=c_{m-1}s_{m+1}$. For $n\ge1$,
\begin{align}
p_0&=-\alpha s_0^2\,\lambda(\lambda+b),\\
p_n&=-\alpha s_0^2\,\lambda^{2n}(1+b\lambda),\\
p_{-n}&=-\alpha s_0^2\,\lambda^{2n-1}(\lambda+b).
\end{align}
A dopant at h has hexagonal layers at even $m$; a dopant at k has them at odd $m$. The dopant's own contact at k is part of $p_{-1}$, which after summation over $\mathbf q$ contains all contacts across layer $-1$, and $p_{-1}=p_0$. At h an equal total comes from the contacts across the dopant's own layer, the nearest of which join neighbours of the dopant. The layer total that includes the own contact is thus fully replaced, and the difference between the sites comes from the other layers.

To find it, use $\sum_{n\ge1}(-1)^n\lambda^{2n}=-\lambda^2/(1+\lambda^2)$ and the same sum divided by $\lambda$:
\begin{align}
\sum_{\rm even}p_m-\sum_{\rm odd}p_m
&=-\alpha s_0^2\left[\lambda(\lambda+b)\left(1-\frac{1}{1+\lambda^2}\right)-\frac{\lambda^2(1+b\lambda)}{1+\lambda^2}\right]\nonumber\\
&=-\alpha s_0^2\,\frac{\lambda^2}{1+\lambda^2}\left[\lambda^2+b\lambda-1-b\lambda\right]\nonumber\\
&=\alpha s_0^2\,\frac{\lambda^2(1-\lambda^2)}{1+\lambda^2}>0 .
\label{eq:diff}
\end{align}
Summing over $\mathbf q$ and inserting the factor $-2$ from equation~(\ref{eq:slope}) gives
\begin{equation}
\left.\frac{d(E_k-E_h)}{dt_3}\right|_{t_3=0}
=2\sum_{\mathbf q}\alpha s_0^2\,\frac{\lambda^2(1-\lambda^2)}{1+\lambda^2}>0 .
\end{equation}
For $t_2=0$ and small positive $t_3$, the h level is the lower one. If $t_1$ is reduced at fixed $\Delta$ and $V<2\Delta$, the state contracts onto the dopant, $\lambda$ tends to zero, and this first-order splitting fades. The full splitting at fixed $t_3$ need not fade with it. At k the dopant orbital is coupled directly to the carbon atom across its own contact, and for a compact state this raises the level in second order by about $t_3^2/(E+\Delta)$. At h there is no such term.

\section{Reading the numbers}

Take $t_3=0.1$~eV with the other parameters as before. The solutions of equation~(\ref{eq:level}) are $E_h=0.6162$~eV and $E_k=0.6216$~eV. The conduction edge stays at $1.5000$~eV, so the depths are
\begin{equation}
1.5000-0.6162=0.8838~\text{eV (h)},\qquad
1.5000-0.6216=0.8784~\text{eV (k)} .
\end{equation}
The splitting is $5.4$~meV, about $0.6\%$ of the depth. One species on one sublattice has produced two levels.

Direct diagonalization of a periodic cell of 576 atoms gives $5.43$~meV. In that cell the slopes $dE/dt_3$ are $-0.1718$ at h and $-0.1327$ at k, so the first-order splitting is
\begin{equation}
0.1~\text{eV}\times(-0.1327+0.1718)=3.91~\text{meV}.
\end{equation}
The remaining $1.5$~meV is of higher order in $t_3$. The slopes quoted in this section belong to this cell. In the limit of a large cell they shift by up to $0.001$, to $-0.1723$ and $-0.1336$, and the first-order splitting becomes $3.87$~meV; the value $-1.26$~meV given below for $t_2=0.1$~eV becomes $-1.28$~meV. At k the own contact contributes $-0.1729$ and all other contacts $+0.0403$. At h the own contribution is zero, yet the other contacts give $-0.1718$. The replacement found above concerns layer totals: the contacts across layer $0$ at h and those across layer $-1$ at k each give $-0.160$. The rest of the h slope comes mainly from layer $-2$, about $-0.014$. Of the positive remainder at k, about $+0.028$ comes from layer $1$, where $p_1$ is negative and so raises the level, and about $+0.013$ from the other contacts across layer $-1$.

The dopant strength matters little in this range. The splitting is $5.51$, $5.40$ and $5.62$~meV for $V=1.5$, $2$ and $3$~eV, without a steady trend.

Second-neighbour hopping matters much more. For $t_2=0$, $0.05$ and $0.1$~eV the splitting is $5.40$, $3.06$ and $0.52$~meV. In the last case the 576-atom cell gives a first-order splitting of $-1.26$~meV but a full splitting of $+0.54$~meV, so the higher orders supply $+1.80$~meV and reverse the sign. The main change in first order is at h, where the slope weakens from $-0.1718$ to $-0.1275$; the own contact at k changes only from $-0.1729$ to $-0.1689$. The sites are as different as before, but their levels nearly coincide, because the first-order and higher-order contributions have opposite signs and partly cancel. The sign derived from equation~(\ref{eq:diff}) is thus a result for $t_2=0$ and small $t_3$, not a rule for 4H-SiC.

\section{What the manuscript may conclude}

The step from ``one sublattice'' to ``one level'' should be withdrawn. Two levels are compatible with a single species on the silicon sublattice, one level belonging to h and one to k. They do not prove this assignment either: a second species, the same dopant on the carbon sublattice, a second charge state or an excited state remains possible, and each must be excluded by other evidence. The carbon sublattice needs the same care. Each contact at $5d/3$ joins a k-site silicon to a k-site carbon, and h-site carbon has no such contact, so carbon sites also form two classes.

The reverse inference is equally unsafe. If a single level is resolved, the dopant may still occupy both classes, with a splitting smaller than the line width.

The symmetry argument needs only the ideal 4H structure and does not depend on the electron model. The energies do depend on it. Relaxation around the dopant, $p$ orbitals, more distant hopping and a long-range Coulomb potential are all left out, and each can change the size and the order of the levels. The next carbon shell, at $\sqrt{11/3}\,d\approx1.91d$, also differs between the sites, with twelve atoms at h and nine at k, so the contact at $5d/3$ is not the only stacking-dependent coupling in the real crystal. An assignment of measured levels to h and k therefore needs a calculation for the actual dopant, or an experiment that identifies the site. The numerical output below lists the values used here.

\section*{Numbers as computed}
\begin{verbatim}
Si site classes found: {'3C': 1, '2H': 1, '4H': 2, '6H': 3}
h site: C at d = 4, Si at sqrt(8/3) d = 12, with opposite partner = 6, C at 5/3 d = 0
k site: C at d = 4, Si at sqrt(8/3) d = 12, with opposite partner = 12, C at 5/3 d = 1
second-neighbour distance = 1.6330 d; contact = 1.6667 d
main example: delta = 1.5 eV, t1 = 1.0 eV, t2 = 0.0 eV, t3 = 0.1 eV, V = 2.0 eV
no contact, t2 = 0.0 eV: conduction edge = 1.5000 eV, valence edge = -1.5000 eV
no contact, t2 = 0.0 eV: h = 0.6338 eV, k = 0.6338 eV, 3C = 0.6338 eV
no contact, t2 = 0.0 eV: largest 4H difference = 0.0e+00 eV
no contact, t2 = 0.1 eV: conduction edge = 1.9000 eV, valence edge = -1.1000 eV
no contact, t2 = 0.1 eV: h = 0.8059 eV, k = 0.8059 eV, 3C = 0.8059 eV
no contact, t2 = 0.1 eV: largest 4H difference = 2.2e-16 eV
main: conduction edge = 1.5000 eV, valence edge = -1.5000 eV
main: h level = 0.6162 eV, k level = 0.6216 eV
main: depth below conduction edge: h = 0.8838 eV, k = 0.8784 eV
main: splitting E_k - E_h = 5.40 meV
main: largest level change between k grids = 2.3e-10 eV
supercell atoms = 576
supercell, t2 = 0.0 eV: h = 0.6159 eV, k = 0.6213 eV, splitting = 5.43 meV
  h: dE/dt3 = -0.1718, own contact = -0.0000, other contacts = -0.1718 (eV per eV)
  h: probability on dopant, no contact = 0.5860
  k: dE/dt3 = -0.1327, own contact = -0.1729, other contacts = 0.0403 (eV per eV)
  k: probability on dopant, no contact = 0.5860
  first-order splitting = 3.91 meV
supercell, t2 = 0.1 eV: h = 0.7923 eV, k = 0.7928 eV, splitting = 0.54 meV
  h: dE/dt3 = -0.1275, own contact = -0.0000, other contacts = -0.1275 (eV per eV)
  h: probability on dopant, no contact = 0.6404
  k: dE/dt3 = -0.1401, own contact = -0.1689, other contacts = 0.0288 (eV per eV)
  k: probability on dopant, no contact = 0.6404
  first-order splitting = -1.26 meV
V = 1.5 eV, t2 = 0.0 eV: E_k - E_h = 5.51 meV
V = 2.0 eV, t2 = 0.0 eV: E_k - E_h = 5.40 meV
V = 3.0 eV, t2 = 0.0 eV: E_k - E_h = 5.62 meV
t2 = 0.0 eV, V = 2.0 eV: E_k - E_h = 5.403 meV, change between k grids = 6.5e-09 meV
t2 = 0.05 eV, V = 2.0 eV: E_k - E_h = 3.063 meV, change between k grids = 4.4e-09 meV
t2 = 0.1 eV, V = 2.0 eV: E_k - E_h = 0.518 meV, change between k grids = 2.8e-09 meV
\end{verbatim}
